# Cluster expansion, Monte Carlo and thermodynamic integration for an adlayer phase diagram: verification in Python

```python
# Lattice-gas cluster expansion (CE) + grand-canonical Monte Carlo (GCMC) + thermodynamic
# integration (TI) on a square lattice. n_i in {0,1}; E = sum_alpha V_alpha prod n_i;
# phi = -(kT/N) ln Xi; theta = coverage; m = staggered c(2x2) order parameter (max 1/2).
# Reference model: min_x sum[eps0+kappa(x_i-1)^2/2] + 1/2 sum t_ij x_i x_j - w*(2nd-neighbour pairs),
# t(r) = t1 (a/r)^3 exp(-(r-a)/lam). Under test: leave-one-out formula, heat-bath sampler,
# dphi/dmu=-theta, d(beta phi)/dbeta=<E-mu N>/N, Binder crossing, first-order branch crossing.
# Independent roads: explicit refits, hold-out cells, 4x4 enumeration, transfer matrix (TM), Onsager.
import itertools
import numpy as np
from scipy import constants
from scipy.sparse import csr_matrix
from scipy.sparse.linalg import eigs
from scipy.optimize import brentq, minimize
from scipy.interpolate import CubicSpline
from scipy.special import expit, logsumexp

kB = constants.k / constants.e
a0, lam, t1, kappa, w_att, eps0, noise = 3.0, 2.0, 0.10, 1.0, 0.05, -0.50, 0.001
rng = np.random.default_rng(11)
print(f"a = {a0} A, lam = {lam} A, t1 = {t1} eV, kappa = {kappa} eV")
print(f"w = {w_att} eV, eps0 = {eps0} eV, noise = {noise} eV/site")

def kernel(dx, dy):
    r = np.hypot(dx, dy)
    return t1 * np.exp(-(r - 1) * a0 / lam) / r**3

def ref_energy(t, A, n, kap):
    mat = kap * np.eye(n.shape[1]) + t * n[:, :, None] * n[:, None, :]
    x = np.linalg.solve(mat, kap * n[:, :, None])[:, :, 0]
    S = n.sum(1)
    return eps0 * S + 0.5 * kap * (S - x.sum(1)) + 0.5 * np.einsum('mi,ij,mj->m', n, A, n)

def bits(N):
    return ((np.arange(2**N)[:, None] >> np.arange(N)) & 1).astype(float)

def site(x, y, a, b, c):
    q = y // c
    return (y - q * c) * a + (x - q * b) % a

DX, DY = np.array([d for d in itertools.product(range(-8, 9), repeat=2) if d != (0, 0)]).T
KT, KA = kernel(DX, DY), -w_att * ((abs(DX) == 1) & (abs(DY) == 1))

def cell_matrices(a, b, c):
    N = a * c
    idx = [site(i % a + DX, i // a + DY, a, b, c) for i in range(N)]
    return (np.array([np.bincount(j, KT, N) for j in idx]),
            np.array([np.bincount(j, KA, N) for j in idx]))

def mobius(shape, kap):
    P = np.array(shape); k = len(P); I = np.eye(k)
    dx, dy = P[:, None, 0] - P[None, :, 0], P[:, None, 1] - P[None, :, 1]
    n = bits(k)
    E = ref_energy(kernel(dx + I, dy) * (1 - I), -w_att * ((abs(dx) == 1) & (abs(dy) == 1)), n, kap)
    return np.sum((-1.0) ** (k - n.sum(1)) * E)

NAMES = ['point', 'pair1', 'pair2', 'pair3', 'L', 'line', 'wedge', 'square', 'T', 'diamond', 'pair4']
SHAPES = [[(0, 0)], [(0, 0), (1, 0)], [(0, 0), (1, 1)], [(0, 0), (2, 0)],
          [(0, 0), (1, 0), (0, 1)], [(0, 0), (1, 0), (2, 0)], [(0, 0), (1, 1), (2, 0)],
          [(0, 0), (1, 0), (0, 1), (1, 1)], [(0, 0), (1, 0), (2, 0), (1, 1)],
          [(1, 0), (0, 1), (2, 1), (1, 2)], [(0, 0), (2, 1)]]
NEEDS = {4: {1, 2}, 5: {1, 3}, 6: {2, 3}, 7: {4}, 8: {4, 5, 6}, 9: {6}}

def orbit(shape):
    out = set()
    for sx, sy, sw in itertools.product((1, -1), (1, -1), (0, 1)):
        p = [(sx * y, sy * x) if sw else (sx * x, sy * y) for x, y in shape]
        mx, my = min(q[0] for q in p), min(q[1] for q in p)
        out.add(tuple(sorted((x - mx, y - my) for x, y in p)))
    return sorted(out)
ORB = [orbit(s) for s in SHAPES]

def counts(a, b, c):
    cfg = np.arange(2**(a * c)); out = np.zeros((len(cfg), len(ORB)))
    for k, orb in enumerate(ORB):
        acc = np.zeros(len(cfg), np.int16)
        for sh in orb:
            for i in range(a * c):
                mask = 0
                for x, y in sh:
                    mask |= 1 << site(i % a + x, i // a + y, a, b, c)
                acc += (cfg & mask) == mask
        out[:, k] = acc
    return out

# reference model: closed form against direct minimisation; triplet against second order
tm, Am = cell_matrices(4, 1, 2)
occ = np.array([0, 1, 2, 5, 6]); nv = np.zeros((1, 8)); nv[0, occ] = 1
to = tm[np.ix_(occ, occ)]
direct = minimize(lambda x: 0.5 * kappa * np.sum((x - 1)**2) + 0.5 * x @ to @ x, np.ones(5), tol=1e-12).fun
assert abs(direct + 5 * eps0 + 0.5 * Am[np.ix_(occ, occ)].sum() - ref_energy(tm, Am, nv, kappa)[0]) < 1e-8
t2, t3 = kernel(1, 1), kernel(2, 0)
assert abs(mobius(SHAPES[4], 1e3) / (-(t1**2 + 2 * t1 * t2) / 1e3) - 1) < 1e-3
print(f"t2 = {t2:.5f} eV, t3 = {t3:.5f} eV, t4 = {kernel(2, 1):.5f} eV")
print(f"second-order L triplet = {-(t1**2 + 2 * t1 * t2) / kappa:.5f} eV")

# structure pool and fit
pool = {}
for N in range(1, 9):
    for a in [d for d in range(1, N + 1) if N % d == 0]:
        for b in range(a):
            e = ref_energy(*cell_matrices(a, b, N // a), bits(N), kappa) / N
            for es, xs in zip(e, counts(a, b, N // a) / N):
                pool.setdefault((round(xs[0], 7), round(es, 7)), (N, es, xs))
size = np.array([v[0] for v in pool.values()]); eref = np.array([v[1] for v in pool.values()])
Xall = np.array([v[2] for v in pool.values()]); th_all = Xall[:, 0]
ynoisy = eref + noise * rng.standard_normal(len(eref))
tr, ho = (size <= 6) & (th_all > 0), size > 6
X, y = Xall[tr], ynoisy[tr]
assert np.linalg.matrix_rank(X) == len(ORB)

def scores(cols):
    Q = np.linalg.qr(X[:, cols])[0]
    r = y - Q @ (Q.T @ y)
    return np.sqrt(np.mean(r**2)), np.sqrt(np.mean((r / (1 - (Q**2).sum(1)))**2))
sets = [[0] + list(s) for k in range(10) for s in itertools.combinations(range(1, 10), k)
        if all(NEEDS.get(j, set()) <= set(s) for j in s)]
best = min(sets, key=lambda s: scores(s)[1])
res = []
for i in range(len(y)):
    keep = np.arange(len(y)) != i
    res.append(y[i] - X[i, best] @ np.linalg.lstsq(X[keep][:, best], y[keep], rcond=None)[0])
cv = scores(best)[1]
assert abs(np.sqrt(np.mean(np.square(res))) - cv) < 1e-10
V = np.zeros(10); V[best] = np.linalg.lstsq(X[:, best], y, rcond=None)[0]
ece = Xall[:, :10] @ V
hold = np.sqrt(np.mean((ece[ho] - ynoisy[ho])**2))
assert 0.5 < hold / cv < 2.0
assert scores([0, 1, 2, 3])[1] > cv
print(f"structures: train {tr.sum()}, hold-out {ho.sum()}; closed cluster sets {len(sets)}")
for lab, s in [('pairs only', [0, 1, 2, 3]), ('selected', best), ('all ten', list(range(10))),
               ('selected+pair4', best + [10])]:
    print(f"{lab}: RMS {scores(s)[0]:.5f}, CV {scores(s)[1]:.5f} eV/site")
print(f"hold-out RMS = {hold:.5f} eV/site")
for k in range(10):
    print(f"V[{NAMES[k]}] x{len(ORB[k])}/site: fit {V[k]:+.5f}, Mobius {mobius(SHAPES[k], kappa):+.5f} eV")
ic = np.where((abs(th_all - 0.5) < 1e-9) & (Xall[:, 1] == 0))[0][0]

def window(e):
    lo, hi = th_all < 0.499, th_all > 0.501
    return np.max((e[ic] - e[lo]) / (0.5 - th_all[lo])), np.min((e[hi] - e[ic]) / (th_all[hi] - 0.5))
(mlo, mhi), (rlo, rhi) = window(ece), window(eref)
assert mlo < mhi and rlo < rhi and abs(mlo - 2 * ece[ic]) < 1e-12 and abs(rlo - 2 * eref[ic]) < 1e-12
print(f"c(2x2) window T=0: CE [{mlo:.5f}, {mhi:.5f}], reference [{rlo:.5f}, {rhi:.5f}] eV")

# local-field tables and colour-parallel heat bath
NB = [d for d in itertools.product(range(-2, 3), repeat=2) if 0 < d[0]**2 + d[1]**2 <= 4]
BIT = {d: k for k, d in enumerate(NB)}
codes = np.arange(4096); htab = np.zeros(4096); etab = np.zeros(4096)
for v, orb in zip(V, ORB):
    for sh in orb:
        for cx, cy in sh:
            mask = sum(1 << BIT[(x - cx, y - cy)] for x, y in sh if (x, y) != (cx, cy))
            hit = (codes & mask) == mask
            htab += v * hit; etab += v / len(sh) * hit

def gcmc(L, betas, mus, fill, reps, n_eq, n_run, every, energy):
    N, P = L * L, len(mus); xs, ys = np.arange(N) % L, np.arange(N) // L
    nbr = np.array([((ys + dy) % L) * L + (xs + dx) % L for dx, dy in NB]).T
    col = -np.ones(N, int)
    for s in range(N):
        used = set(col[nbr[s]])
        col[s] = next(c for c in range(N) if c not in used)
    assert np.all(col[nbr] != col[:, None])
    Wall = csr_matrix((np.tile(2.0**np.arange(12), N).astype(np.float32),
                       (np.repeat(np.arange(N), 12), nbr.ravel())), shape=(N, N))
    groups = [np.where(col == c)[0] for c in range(col.max() + 1)]
    Ws = [Wall[g] for g in groups]
    ptab = expit(-betas[:, None] * (htab[None, :] - mus[:, None])).astype(np.float32).ravel()
    off = np.repeat(np.arange(P) * 4096, reps)
    even = (xs + ys) % 2 == 0
    n = (even[:, None] * np.repeat(fill, reps)[None, :]).astype(np.float32)
    M2 = np.array([np.ones(N), 2.0 * even - 1], np.float32)
    out = []
    for sweep in range(n_eq + n_run):
        for g, Wg in zip(groups, Ws):
            idx = (Wg @ n).astype(np.intp); idx += off
            n[g] = rng.random(idx.shape, dtype=np.float32) < ptab.take(idx)
        if sweep >= n_eq and sweep % every == 0:
            nm = (M2 @ n).astype(float)
            e = (etab.take((Wall @ n).astype(np.intp)) * n).sum(0) if energy else 0 * nm[0]
            out.append([nm[0], nm[1], e])
    return np.array(out).transpose(1, 0, 2).reshape(3, -1, P, reps) / N

dilute = lambda kT, mu: -kT * np.log1p(np.exp((mu - V[0]) / kT))
def ti_up(kT, mus, th):
    F = CubicSpline(mus, th).antiderivative()
    return lambda mu: dilute(kT, mus[0]) - (F(mu) - F(mus[0]))

# sampler and both TI paths against enumeration of the 4x4 torus
Tiso = 600.0; kTi = kB * Tiso
grid = eps0 + np.linspace(-0.35, 0.55, 46)
im = np.argmin(abs(grid - 0.5 * (mlo + mhi))); mumid = grid[im]
gx, gw = np.polynomial.legendre.leggauss(12)
bet = np.r_[np.full(46, 1 / kTi), 0.5 * (gx + 1) / kTi]; mu4 = np.r_[grid, np.full(12, mumid)]
C4 = counts(4, 0, 4); E4, N4 = C4[:, :10] @ V, C4[:, 0]
M4 = bits(16) @ np.array([1.0 - 2 * ((i % 4 + i // 4) % 2) for i in range(16)])
th, m, e = gcmc(4, bet, mu4, np.ones(58), 32, 100, 500, 2, True)
lnXi = np.zeros(58)
for p in range(58):
    lw = -bet[p] * (E4 - mu4[p] * N4); lnXi[p] = logsumexp(lw); pr = np.exp(lw - lnXi[p])
    for mc, ex in [(th, N4 / 16), (m**2, (M4 / 16)**2), (e, E4 / 16)]:
        r = mc[:, p].mean(0)
        assert abs(r.mean() - pr @ ex) < 5 * r.std(ddof=1) / np.sqrt(32) + 2e-4
phi_ex = -kTi * lnXi[:46] / 16
phi_mu = ti_up(kTi, grid, th.mean((0, 2))[:46])
Hm = (e.mean((0, 2)) - mu4 * th.mean((0, 2)))[46:]
phi_b = kTi * (-np.log(2) + 0.5 / kTi * gw @ Hm)
assert np.max(abs(phi_mu(grid) - phi_ex)) < 1e-3 and abs(phi_b - phi_ex[im]) < 1e-3
print(f"T = {Tiso:.0f} K, kT = {kTi:.5f} eV, mu_mid = {mumid:.3f} eV")
print(f"4x4 phi(mu_mid): exact {phi_ex[im]:.5f}, TI-mu {phi_mu(mumid):.5f}, TI-beta {phi_b:.5f} eV/site")

# two-row transfer matrix; each cluster is shared among the three-row windows that hold it
W = 6; cfg = np.arange(2**(3 * W), dtype=np.uint32); C3 = np.zeros((10, len(cfg)))
for k in range(10):
    for sh in ORB[k]:
        hgt = 1 + max(q[1] for q in sh); acc = np.zeros(len(cfg), np.int8)
        for y0 in range(4 - hgt):
            for x0 in range(W):
                mask = np.uint32(sum(1 << ((2 - y0 - yy) * W + (x0 + xx) % W) for xx, yy in sh))
                acc += (cfg & mask) == mask
        C3[k] += acc / (4 - hgt)
cols = (cfg & np.uint32(4**W - 1)).astype(np.int32)
ptr = (np.arange(4**W + 1) * 2**W).astype(np.int32); v0 = rng.random(4**W)

def tm_ln(E3, kT, mu, npos=1, neg=True):
    x = -(E3 - mu * C3[0]) / kT; s = x.max()
    T = csr_matrix((np.exp(x - s), cols, ptr), shape=(4**W, 4**W))
    ev = lambda k, wh: eigs(T, k=k, which=wh, v0=v0, tol=1e-10, return_eigenvectors=False).real
    vals = list(np.sort(ev(npos, 'LR'))[::-1]) + (list(ev(1, 'SR')) if neg else [])
    return np.log(np.abs(vals)) + s

def tm_Tc(E3, mu):
    f = lambda T: -W * np.diff(tm_ln(E3, kB * T, mu))[0] - np.pi / 4
    return brentq(f, 250, 1200, xtol=0.5)
Tons, Tnn = t1 / (2 * np.log(1 + np.sqrt(2))) / kB, tm_Tc(t1 * C3[1], 2 * t1)
assert abs(Tnn / Tons - 1) < 0.01
print(f"nearest-neighbour gas V1 = {t1} eV: Tc TM {Tnn:.1f} K, Onsager {Tons:.1f} K")
E3 = V @ C3

# isotherm, L = 12
th, m, _ = gcmc(12, np.full(46, 1 / kTi), grid, np.ones(46), 8, 150, 350, 1, False)
thm, am = th.mean((0, 2)), abs(m).mean((0, 2)); checked = 0
for p in range(2, 46, 6):
    l1, l0 = (tm_ln(E3, kTi, grid[p] + d, neg=False)[0] for d in (1e-4, -1e-4))
    ttm = kTi * (l1 - l0) / 2e-4 / W
    if am[p] > 0.42 or am[p] < 0.1:
        assert abs(ttm - thm[p]) < 0.015
        checked += 1
    print(f"mu {grid[p]:+.2f} eV: theta MC {thm[p]:.4f}, TM {ttm:.4f}, <|m|> {am[p]:.3f}")
assert checked >= 4
phi = ti_up(kTi, grid, thm)
e11 = ece[np.argmax(th_all)]
sat = e11 - grid[-1] - kTi * np.log1p(np.exp((htab[-1] - grid[-1]) / kTi))
ptm = -kTi * tm_ln(E3, kTi, mumid, neg=False)[0] / W
assert abs(phi(grid[-1]) - sat) < 1e-3 and abs(phi(mumid) - ptm) < 1e-3
print(f"TI from mu {grid[0]:.2f} eV, anchor {dilute(kTi, grid[0]):.6f} eV/site")
print(f"e(1x1) = {e11:.5f} eV/site, removal field = {htab[-1]:.5f} eV")
print(f"closure at mu {grid[-1]:.2f} eV: TI {phi(grid[-1]):.5f}, hole limit {sat:.5f} eV/site")
print(f"phi(mu_mid): TI {phi(mumid):.5f}, TM {ptm:.5f} eV/site")

# continuous line: Binder crossing of L = 8 and 16 with reweighting
mus = mlo + np.array([0.2, 0.5, 0.8]) * (mhi - mlo)
T0 = np.array([tm_Tc(E3, mu) for mu in mus]); reps = 96
data = {L: gcmc(L, 1 / (kB * T0), mus, np.ones(3), reps, 250, 950, 5, True) for L in (8, 16)}

def binder(L, p, sel, T):
    tq, mq, eq = (d[:, p][:, sel] for d in data[L])
    H = L * L * (eq - mus[p] * tq)
    wt = np.exp(-(1 / T - 1 / T0[p]) / kB * (H - H.mean()))
    return 1 - np.sum(wt * mq**4) * wt.sum() / (3 * np.sum(wt * mq**2)**2)
for p in range(3):
    cross = lambda sel: brentq(lambda T: binder(16, p, sel, T) - binder(8, p, sel, T),
                               0.94 * T0[p], 1.06 * T0[p], xtol=0.05)
    every_rep = np.ones(reps, bool); Tc = cross(every_rep)
    jk = np.array([cross(np.arange(reps) % 8 != j) for j in range(8)])
    err = np.sqrt(7 * jk.var())
    assert abs(Tc - T0[p]) < 0.02 * T0[p] + 3 * err   # 2 %: corrections to scaling at W=6, L=8/16
    print(f"mu {mus[p]:.4f} eV: Tc MC {Tc:.0f}+-{err:.0f} K (kT {kB * Tc:.4f} eV), "
          f"TM {T0[p]:.0f} K, U* {binder(16, p, every_rep, Tc):.3f}")

# first-order line: crossing of metastable branches
Tlow = 130.0; kTl = kB * Tlow
mg, mo = mlo + np.linspace(-0.06, 0.001, 13), mlo + np.linspace(-0.001, 0.07, 13)
th, _, _ = gcmc(12, np.full(26, 1 / kTl), np.r_[mg, mo], np.r_[np.zeros(13), np.ones(13)],
                16, 100, 500, 1, False)
assert th[:, :13].max() < 0.2 and th[:, 13:].min() > 0.3
thm = th.mean((0, 2)); phig = ti_up(kTl, mg, thm[:13])
c_occ = sum(1 << BIT[d] for d in NB if (d[0] + d[1]) % 2 == 0)
h_occ, h_emp = htab[c_occ], htab[4095 - c_occ]
anchor = ece[ic] - mo[-1] / 2 - 0.5 * kTl * (np.log1p(np.exp((h_occ - mo[-1]) / kTl))
                                             + np.log1p(np.exp((mo[-1] - h_emp) / kTl)))
So = CubicSpline(mo, thm[13:]); Fo = So.antiderivative()
phio = lambda mu: anchor + Fo(mo[-1]) - Fo(mu)
mu_ti = brentq(lambda mu: phig(mu) - phio(mu), mo[0], mg[-1], xtol=1e-9)

def trace_rule(mu):
    l = tm_ln(E3, kTl, mu, npos=2)
    return np.exp(l[0] - l[2]) + np.exp(l[1] - l[2]) - 2
mu_tm = brentq(trace_rule, mo[0], mg[-1], xtol=2e-7)
tol = 1.5e-5
assert abs(mu_ti - mu_tm) < tol and abs(mu_tm - mlo) > 2 * tol
print(f"T = {Tlow:.0f} K, kT = {kTl:.5f} eV; e(c2x2) = {ece[ic]:.6f} eV/site")
print(f"c(2x2) fields: occupied {h_occ:.5f} eV, empty {h_emp:.5f} eV")
print(f"anchors: gas mu {mg[0]:.5f} eV phi {dilute(kTl, mg[0]):.7f}; "
      f"ordered mu {mo[-1]:.5f} eV phi {anchor:.6f} eV/site")
print(f"mu_coex: TI {mu_ti:.6f} eV, TM {mu_tm:.6f} eV, T=0 value {mlo:.6f} eV")
print(f"shift from T=0: TI {mu_ti - mlo:.6f} eV, TM {mu_tm - mlo:.6f} eV; fit error {mlo - rlo:+.5f} eV")
print(f"at coexistence: theta gas {CubicSpline(mg, thm[:13])(mu_ti):.4f}, ordered {So(mu_ti):.4f}, "
      f"phi {phig(mu_ti):.6f} eV/site")
print("verified")
```

Running it gives:

```
a = 3.0 A, lam = 2.0 A, t1 = 0.1 eV, kappa = 1.0 eV
w = 0.05 eV, eps0 = -0.5 eV, noise = 0.001 eV/site
t2 = 0.01899 eV, t3 = 0.00279 eV, t4 = 0.00140 eV
second-order L triplet = -0.01380 eV
structures: train 74, hold-out 190; closed cluster sets 34
pairs only: RMS 0.00205, CV 0.00219 eV/site
selected: RMS 0.00080, CV 0.00088 eV/site
all ten: RMS 0.00079, CV 0.00089 eV/site
selected+pair4: RMS 0.00079, CV 0.00088 eV/site
hold-out RMS = 0.00102 eV/site
V[point] x1/site: fit -0.49831, Mobius -0.50000 eV
V[pair1] x2/site: fit +0.08854, Mobius +0.09091 eV
V[pair2] x2/site: fit -0.03180, Mobius -0.03136 eV
V[pair3] x2/site: fit +0.00311, Mobius +0.00278 eV
V[L] x4/site: fit -0.01086, Mobius -0.01127 eV
V[line] x2/site: fit -0.00717, Mobius -0.00878 eV
V[wedge] x4/site: fit -0.00120, Mobius -0.00045 eV
V[square] x1/site: fit +0.00000, Mobius +0.00348 eV
V[T] x4/site: fit +0.00236, Mobius +0.00049 eV
V[diamond] x1/site: fit +0.00000, Mobius +0.00003 eV
c(2x2) window T=0: CE [-0.56049, -0.30309], reference [-0.55895, -0.30689] eV
T = 600 K, kT = 0.05170 eV, mu_mid = -0.430 eV
4x4 phi(mu_mid): exact -0.06844, TI-mu -0.06855, TI-beta -0.06844 eV/site
nearest-neighbour gas V1 = 0.1 eV: Tc TM 657.1 K, Onsager 658.3 K
mu -0.81 eV: theta MC 0.0025, TM 0.0024, <|m|> 0.002
mu -0.69 eV: theta MC 0.0238, TM 0.0239, <|m|> 0.010
mu -0.57 eV: theta MC 0.1913, TM 0.1925, <|m|> 0.059
mu -0.45 eV: theta MC 0.4843, TM 0.4838, <|m|> 0.472
mu -0.33 eV: theta MC 0.5844, TM 0.5997, <|m|> 0.385
mu -0.21 eV: theta MC 0.9772, TM 0.9772, <|m|> 0.010
mu -0.09 eV: theta MC 0.9979, TM 0.9979, <|m|> 0.002
mu +0.03 eV: theta MC 0.9998, TM 0.9998, <|m|> 0.000
TI from mu -0.85 eV, anchor -0.000057 eV/site
e(1x1) = -0.43179 eV/site, removal field = -0.40903 eV
closure at mu 0.05 eV: TI -0.48187, hole limit -0.48179 eV/site
phi(mu_mid): TI -0.06646, TM -0.06624 eV/site
mu -0.5090 eV: Tc MC 644+-4 K (kT 0.0555 eV), TM 637 K, U* 0.596
mu -0.4318 eV: Tc MC 805+-4 K (kT 0.0693 eV), TM 803 K, U* 0.605
mu -0.3546 eV: Tc MC 745+-2 K (kT 0.0642 eV), TM 734 K, U* 0.584
T = 130 K, kT = 0.01120 eV; e(c2x2) = -0.280243 eV/site
c(2x2) fields: occupied -0.62748 eV, empty -0.19254 eV
anchors: gas mu -0.62049 eV phi -0.0000002; ordered mu -0.49049 eV phi -0.035000 eV/site
mu_coex: TI -0.560419 eV, TM -0.560418 eV, T=0 value -0.560485 eV
shift from T=0: TI 0.000067 eV, TM 0.000067 eV; fit error -0.00153 eV
at coexistence: theta gas 0.0052, ordered 0.4984, phi -0.000050 eV/site
verified
```
